\section*{Linear Initial Cooling of Hot Electrons Coupled to a Cold Lattice}

\section{Dimensions fix the form of the law}

A short laser pulse heats the electrons of a metal film to a temperature $T_e$ far above the lattice temperature $T_l$. Let the electronic heat capacity per volume be $C_e=\gamma T_e$, and let the power per volume passed to the lattice be $G(T_e-T_l)$, with $\gamma$ and $G$ constant. If the lattice is so cold and so heavy that neither $T_l$ nor its heat capacity matters, the cooling rate can depend on $\gamma$, $G$ and $T_e$ alone. Write $E$ for the unit of energy per volume. The units are
\[
[\gamma]=E\,\mathrm{K^{-2}},\qquad [G]=E\,\mathrm{K^{-1}s^{-1}},\qquad [T_e]=\mathrm{K}.
\]
Set $|dT_e/dt|\propto\gamma^xG^yT_e^z$, which must have the unit $\mathrm{K\,s^{-1}}$. The powers of $E$, s and K require $x+y=0$, $-y=-1$ and $-2x-y+z=1$. Hence $y=1$, $x=-1$, $z=0$, and
\[
\frac{dT_e}{dt}=-\text{const}\times\frac{G}{\gamma}.
\]
The temperature has dropped out, so the cooling is linear in time. With a constant heat capacity $C$ the same count gives a rate proportional to $GT_e/C$, which is exponential cooling.

A real lattice adds two dimensionless numbers, $T_l/T_e$ and $\gamma T_e/C_l$, where $C_l$ is the lattice heat capacity per volume. Every smooth curve has an initial tangent, so the statement to be proved is that the slope barely changes over a sizeable drop when both numbers are small. Kelvin, picoseconds and SI heat capacities are used, since atomic units are unnatural here.

\section{The two premises}

\begin{lemma}[Electronic heat capacity]
Let $g(E)$ be a smooth density of states per volume, both spins included. At fixed electron density and to leading order in $k_BT_e/E_F$, $C_e=\gamma T_e$ with $\gamma=\pi^2k_B^2g(E_F)/3$. For free electrons of density $n$, $\gamma=\pi^2nk_B^2/(2E_F)$.
\end{lemma}

\begin{proof}
The Fermi function $f$ differs from a step at the chemical potential $\mu$ by an odd function of $\epsilon=E-\mu$. For a smooth function $h(E)$,
\begin{align*}
\int hf\,dE-\int^{\mu}h\,dE
&=\int_0^\infty\frac{h(\mu+\epsilon)-h(\mu-\epsilon)}{e^{\epsilon/k_BT_e}+1}\,d\epsilon\\
&\simeq 2h'(\mu)(k_BT_e)^2\int_0^\infty\frac{x\,dx}{e^x+1}
=\frac{\pi^2}{6}(k_BT_e)^2h'(\mu).
\end{align*}
The last integral is $1-\frac1{2^2}+\frac1{3^2}-\dots=\pi^2/12$, found by expanding $1/(e^x+1)$ in powers of $e^{-x}$. Let $\delta\mu=\mu-E_F$. Fixed density ($h=g$) and the energy ($h=Eg$) give
\begin{align*}
0&=g\,\delta\mu+\tfrac{\pi^2}{6}(k_BT_e)^2g',\\
U-U_0&=E_Fg\,\delta\mu+\tfrac{\pi^2}{6}(k_BT_e)^2(g+E_Fg')=\tfrac{\pi^2}{6}(k_BT_e)^2g ,
\end{align*}
where the first line was used to cancel the terms in $E_F$. Differentiation with respect to $T_e$ gives $C_e$. For free electrons $n\propto E_F^{3/2}$, so $g=dn/dE_F=3n/(2E_F)$.
\end{proof}

\begin{lemma}[Constant coupling]
Let the electronic density of states and matrix elements be constant over the thermal window, and let all phonons share the temperature $T_l$. When $k_BT_l$ and $k_BT_e$ exceed the phonon energies, the exchanged power is, to leading order, $G(T_e-T_l)$ with constant $G$.
\end{lemma}

\begin{proof}
Take a phonon of energy $w$ and occupation $N$. Emission takes an electron from $E+w$ to $E$, with weight $f(E+w)[1-f(E)](N+1)$. Absorption is the reverse, with weight $f(E)[1-f(E+w)]N$. Put $p=e^{(E-\mu)/k_BT_e}$, $q=pe^{w/k_BT_e}$ and $n_e=1/(e^{w/k_BT_e}-1)$. Then
\begin{align*}
f(E+w)[1-f(E)]&=\frac{p}{(p+1)(q+1)}=n_e\,[f(E)-f(E+w)],\\
f(E)[1-f(E+w)]&=\frac{q}{(p+1)(q+1)}=(n_e+1)[f(E)-f(E+w)],
\end{align*}
because $f(E)-f(E+w)=(q-p)/[(p+1)(q+1)]$. The integral of this difference over $E$ is $w$. The net emission is therefore proportional to
\[
w\,[n_e(N+1)-(n_e+1)N]=w\,(n_e-N).
\]
Collect the constant factors of each mode, per volume, in a rate $\nu$. The power is $\sum\nu w(n_e-n_l)$, where $n_l=N$ is the Bose function at $T_l$. From $1/(e^x-1)=1/x-1/2+x/12-\dots$,
\begin{equation}
w(n_e-n_l)=k_B(T_e-T_l)-\frac{w^2}{12k_B}\Big(\frac1{T_l}-\frac1{T_e}\Big)+\dots
\label{eq:bose}
\end{equation}
The first term gives the claim, with $G=k_B\sum\nu$.
\end{proof}

\begin{remark}
The second term of \eqref{eq:bose} sizes the error. For deformation coupling to Debye phonons of wavenumber $k\propto w$, the squared matrix element varies as $k^2/w\propto w$, the energy window gives $w$, and the Fermi-surface phase space gives $1/k\propto1/w$, so $\nu\propto w$. With a mode density $\propto w^2$ up to $k_B\Theta$, the mean of $w^2$ is $\int w^5dw/\int w^3dw=\frac23(k_B\Theta)^2$. The difference $T_e-T_l$ is thus reduced by $(\Theta^2/18)(1/T_l-1/T_e)$.
\end{remark}

\section{The theorem}

Assume that after $t=0$ there is no heat source, no temperature gradient and no loss to the surroundings, and that $C_l$ is constant. Then
\begin{equation}
\gamma T_e\frac{dT_e}{dt}=-G(T_e-T_l),\qquad C_l\frac{dT_l}{dt}=G(T_e-T_l),
\label{eq:ttm}
\end{equation}
with $T_e(0)=T_0>T_l(0)=T_{l0}>0$. Define
\[
r=\frac{T_{l0}}{T_0},\qquad \alpha=\frac{\gamma T_0}{2C_l},\qquad u=\frac{T_e}{T_0},\qquad \tau=\frac{Gt}{\gamma T_0}.
\]

\begin{theorem}
Under these assumptions the following hold.
\begin{enumerate}
\item The cooling rate is
\begin{equation}
-\frac{dT_e}{dt}=\frac G\gamma\Big(1-\frac{T_l}{T_e}\Big),\qquad
T_l=T_{l0}+\frac{\gamma(T_0^2-T_e^2)}{2C_l}.
\label{eq:rate}
\end{equation}
\item Until $T_e$ has fallen to a value $\theta$ that it reaches,
\begin{equation}
\frac G\gamma\Big(1-\frac{T_l(\theta)}{\theta}\Big)t\;\le\;T_0-T_e(t)\;\le\;\frac G\gamma(1-r)\,t .
\label{eq:bounds}
\end{equation}
\item The time to reach $u$ is, to first order in $r$ and $\alpha$,
\begin{equation}
\tau=1-u+r\ln\frac1u+\alpha\Big[\ln\frac1u-\frac{1-u^2}2\Big].
\label{eq:first}
\end{equation}
\end{enumerate}
For fixed $u$ and $r,\alpha\to0$ the cooling from $T_0$ to $uT_0$ becomes linear: $T_e\to T_0-(G/\gamma)t$.
\end{theorem}

\begin{proof}
\emph{Part 1.} Division of the first equation in \eqref{eq:ttm} by $\gamma T_e$ gives the rate. Addition of the two equations gives $\frac{d}{dt}\big(\frac12\gamma T_e^2+C_lT_l\big)=0$, and solving this conservation law for $T_l$ gives the second formula.

\emph{Part 2.} The difference $D=T_e-T_l$ obeys
\begin{equation}
\frac{dD}{dt}=-G\Big(\frac1{\gamma T_e}+\frac1{C_l}\Big)D,
\label{eq:D}
\end{equation}
so $D$ is its initial value times an exponential and stays positive. Hence $T_e$ falls, $T_l$ rises, and $T_l/T_e$ grows. The rate in \eqref{eq:rate} therefore decreases from its initial value $(G/\gamma)(1-r)$ and, until $T_e=\theta$, stays at or above its value at $\theta$. Integration over time gives \eqref{eq:bounds}.

\emph{Part 3.} In scaled variables \eqref{eq:rate} reads
\[
\frac{du}{d\tau}=-(1-\varepsilon),\qquad \varepsilon(u)=\frac{T_l}{T_e}=\frac{r+\alpha(1-u^2)}{u}<1 .
\]
Since $1/(1-\varepsilon)=1+\varepsilon+\varepsilon^2/(1-\varepsilon)$,
\[
\tau=\int_u^1\frac{dv}{1-\varepsilon(v)}
=1-u+\int_u^1\Big(\frac{r+\alpha}{v}-\alpha v\Big)dv+R .
\]
The integral is $(r+\alpha)\ln(1/u)-\alpha(1-u^2)/2$, which is \eqref{eq:first}. Because $\varepsilon$ grows as $u$ falls, the remainder obeys $0\le R\le(1-u)\,\varepsilon(u)^2/[1-\varepsilon(u)]$ and is of second order. As $r,\alpha\to0$ at fixed $u$, $\varepsilon\to0$ on the whole interval, so the rate tends to $G/\gamma$ throughout.
\end{proof}

At $u=0.5$, numerical integration of \eqref{eq:ttm} gives $R=9.65\times10^{-4}$ for $r=\alpha=0.02$ and $2.35\times10^{-4}$ for $r=\alpha=0.01$. Halving both parameters divides the error by about four, as a second-order error should.

\begin{remark}[Meaning]
Hotter electrons deliver more power, in proportion to $T_e$ when the lattice is cold, but each kelvin of cooling must remove more heat, also in proportion to $T_e$. The two factors cancel. For small $r$ and $\alpha$, the time to lose a fixed fraction of $T_0$ grows as $T_0$. The deposited energy grows nearly as $T_0^2$, so at fixed film thickness this time grows nearly as the square root of the absorbed energy.
\end{remark}

\begin{remark}[Both conditions are needed]
Take $r=0.001$, an almost perfectly cold start, and let $T_e$ fall by 20\%. With $\alpha=0.00005$ the rate keeps 99.97\% of its initial value. With $\alpha=0.5$ it keeps 77\%, because the light lattice warms quickly. High electron temperature alone does not ensure linear cooling.
\end{remark}

\section{Curvature and the whole cooling curve}

\begin{lemma}[Initial curvature]
The curve $T_e(t)$ is convex, and at $t=0$
\[
\frac{d^2T_e}{dt^2}=\frac{G^2}{\gamma}(1-r)\Big[\frac1{C_l}+\frac{T_{l0}}{\gamma T_0^2}\Big].
\]
\end{lemma}

\begin{proof}
Differentiate \eqref{eq:rate} and insert \eqref{eq:ttm}:
\begin{align*}
\frac{d^2T_e}{dt^2}
&=\frac G\gamma\Big[\frac1{T_e}\frac{dT_l}{dt}-\frac{T_l}{T_e^2}\frac{dT_e}{dt}\Big]\\
&=\frac G\gamma\Big[\frac{G}{C_l}\Big(1-\frac{T_l}{T_e}\Big)+\frac{T_l}{T_e^2}\,\frac G\gamma\Big(1-\frac{T_l}{T_e}\Big)\Big].
\end{align*}
Both terms are positive. At $t=0$ this is the stated value.
\end{proof}

The first term comes from the warming of the lattice, the second from the fall of $T_e$ towards a lattice that is not at zero temperature.

\begin{lemma}[Exact time in this model]
Let $a=\gamma/(2C_l)$ and $b=T_{l0}+aT_0^2$. Let $T_{eq}$ be the positive root of $aT^2+T-b=0$, and $S=T_{eq}+1/a$. Then
\[
t=\frac{\gamma}{Ga(T_{eq}+S)}\Big[T_{eq}\ln\frac{T_0-T_{eq}}{T_e-T_{eq}}+S\ln\frac{T_0+S}{T_e+S}\Big].
\]
\end{lemma}

\begin{proof}
By \eqref{eq:rate}, $T_e-T_l=aT_e^2+T_e-b$. The roots of this quadratic add up to $-1/a$, so the second root is $-S$ and $T_e-T_l=a(T_e-T_{eq})(T_e+S)$. Separation of variables gives
\[
t=\frac{\gamma}{Ga}\int_{T_e}^{T_0}\frac{v\,dv}{(v-T_{eq})(v+S)},\qquad
\frac{v}{(v-T_{eq})(v+S)}=\frac{1}{T_{eq}+S}\Big[\frac{T_{eq}}{v-T_{eq}}+\frac{S}{v+S}\Big].
\]
Integration term by term gives the result.
\end{proof}

The first logarithm diverges as $T_e\to T_{eq}$, the common final temperature. In this opposite limit the bracket in \eqref{eq:D} is nearly constant and the temperature difference decays exponentially, at the rate $G[1/(\gamma T_{eq})+1/C_l]$. The linear stage thus passes into an exponential tail.

\section{Example: a 20 nm aluminium film}

Aluminium suits the model because its conduction electrons are nearly free. The rough inputs are $6.0\times10^{28}$ atoms per $\mathrm{m^3}$ with three free electrons each, and $G=3\times10^{17}\ \mathrm{W\,m^{-3}K^{-1}}$. They give $E_F=11.62$ eV, $\gamma=90.91\ \mathrm{J\,m^{-3}K^{-2}}$ and, with $3k_B$ per atom, $C_l=2.485\times10^6\ \mathrm{J\,m^{-3}K^{-1}}$. The pulse leaves $T_0=5000$ K and $T_{l0}=300$ K, so $r=0.060$ and $\alpha=0.0915$. The rates are
\[
\frac G\gamma=\frac{3\times10^{17}}{90.91}\ \mathrm{K\,s^{-1}}=3300\ \mathrm{K\,ps^{-1}},\qquad
\frac G\gamma(1-r)=3300\times0.94=3102\ \mathrm{K\,ps^{-1}}.
\]

When $T_e$ has fallen to 4000 K, the lattice is at
\[
T_l=300+\frac{90.91\,(5000^2-4000^2)}{2\times2.485\times10^6}=465\ \mathrm{K},
\]
and the rate is $3300(1-465/4000)\approx2917\ \mathrm{K\,ps^{-1}}$, or 94\% of the initial value. The exact time is 0.332 ps and \eqref{eq:first} gives 0.329 ps. The initial tangent then lies at 3971 K, below the curve by 3\% of the drop. At 2500 K, after 0.886 ps, it lies at 2251 K, an error of 10\% of the drop, and the rate is down to 79\% of its initial value. The linear law is thus good until $T_e$ has fallen by a fifth and rough by the time it has halved.

With a constant heat capacity $\gamma T_0$ and all else held fixed, the rate at 4000 K would be 75\% of its initial value instead of 94\%. The proportionality $C_e\propto T_e$ makes this difference.

The absorbed energy is $\frac12\gamma(T_0^2-T_{l0}^2)$ times the thickness, or $2.26\ \mathrm{mJ/cm^2}$. Both temperatures end at 747 K, below the melting point of roughly $T_m=930$ K. To bring the lattice just to $T_m$, without supplying latent heat, energy conservation requires
\[
T_0=\sqrt{T_m^2+\frac{2C_l(T_m-T_{l0})}{\gamma}}\approx5940\ \mathrm{K}.
\]
A pulse meant to melt the film must start hotter, and the model stops when melting begins.

\section{What the model leaves out}

Several neglected effects are small here. Fermi integrals at fixed density put $C_e$ at 5000 K only 0.4\% below $\gamma T_e$. With a Debye temperature of roughly 430 K, quantum phonons lower the initial difference of 4700 K by about 31 K and the lattice heat capacity at 300 K by 10\%. These two phonon effects together change the time to reach 4000 K from 0.332 to 0.334 ps. Direct electron loss to a substrate at 300 K, with a rough conductance of $10^8\ \mathrm{W\,m^{-2}K^{-1}}$, shortens it to 0.326 ps.

The material parameters matter more. The initial rate is proportional to $G/\gamma$, so a factor of two in $G$, which is known only roughly, is a factor of two in the rate. As a trial, let $G$ be 30\% larger at 5000 K and return linearly to its cold value. The initial rate becomes $4030\ \mathrm{K\,ps^{-1}}$, and 89\% of it is left at 4000 K. A trial increase of $\gamma$ by 20\%, standing for band structure, lowers the initial rate to $2590\ \mathrm{K\,ps^{-1}}$. A real film breaks the assumption of constant $G$ to an extent that these trials do not predict.

The model also gives all phonons one temperature, although some modes may take up heat faster than they share it. If only a third of the lattice heat capacity were heated at first, with $G$ unchanged, \eqref{eq:rate} with $C_l/3$ in place of $C_l$ would leave 85\% of the initial rate at 4000 K instead of 94\%. Linear cooling then needs the heated modes alone to be a heavy enough store.

The first instants also lie outside the model. Electrons heated by a flat pulse lasting 50 fs already lose heat during it, which costs at most about 155 K, the fall at the full initial rate. A bell-shaped pulse with this width at half height has tails and can cost more. The electrons also need time to acquire a temperature: Pauli blocking reduces a scattering rate of order $E_F/\hbar$ by $(k_BT_0/E_F)^2$, which gives some 40 fs as an order of magnitude. Both times are more than a tenth of the 332 fs taken to reach 4000 K, so the linear stage is best looked for after the first 50 to 100 fs.

Spreading of heat through the film is faster. With a rough conductivity of $240\ \mathrm{W\,m^{-1}K^{-1}}$ at 300 K, scaled as $T_e/T_l$, diffusion would take 5 fs. An electron at the Fermi speed $\sqrt{2E_F/m_e}\approx2.0\times10^6\ \mathrm{m/s}$ needs 10 fs to cross 20 nm, so the diffusion estimate is too short to be taken literally. Both times are small against 332 fs, which supports a uniform electron temperature in this film. In a thick sample, heat flow into the depth would add to the cooling of the surface, and \eqref{eq:ttm} would no longer suffice. The full set of values is in the numerical output below.

\section*{Values computed for the example and the checks}
\begin{verbatim}
atom density (rough) = 6.00e+28 1/m^3, valence 3
Fermi energy = 11.62 eV
gamma = 90.91 J/(m^3 K^2)
lattice heat capacity C_l = 2.485e+06 J/(m^3 K)
coupling G (rough) = 3.00e+17 W/(m^3 K)
initial T_0 = 5000 K, T_l0 = 300 K
r = 0.0600, alpha = 0.0915 (no unit)
ideal rate G/gamma = 3300.0 K/ps
initial rate (G/gamma)(1-r) = 3102.0 K/ps
time scale gamma*T_0/G = 1.5152 ps
initial curvature = 497.3 K/ps^2
T_e (K) | time (ps) | T_l (K) | initial tangent (K) | rate (K/ps)
4500 | 0.1634 | 386.9 | 4493.1 | 3016.2
4000 | 0.3319 | 464.6 | 3970.5 | 2916.7
3500 | 0.5068 | 533.2 | 3427.9 | 2797.2
3000 | 0.6903 | 592.6 | 2858.7 | 2648.1
2500 | 0.8861 | 642.9 | 2251.3 | 2451.3
first-order time to 0.8 T_0 = 0.3293 ps
common final temperature T_eq = 747.1 K
rate kept after a 20% drop of T_e (fraction of initial rate):
  example, C_e = gamma*T_e: 0.9403
  example, constant C_e = gamma*T_0: 0.7483
  r = 0.001, alpha = 0.00005: 0.99973
  r = 0.001, alpha = 0.5: 0.7745
first-order time error, r=alpha=0.02 and 0.01: 9.65e-04, 2.35e-04 (no unit)
film thickness = 20 nm
absorbed energy per area = 2.265 mJ/cm^2
melting point (rough) = 930 K
T_0 that just brings lattice to melting = 5942 K
C_e(T_0)/(gamma*T_0) from Fermi integrals = 0.99588
Debye temperature (rough) = 430 K
Debye C_l at 300 K / classical = 0.9044
exchange deficit at start = 31.3 K (formula 32.2 K)
interface conductance (rough) = 1.0e+08 W/(m^2 K)
effect: initial rate (K/ps) | rate kept at 0.8 T_0 | time to it (ps)
  model: 3102.0 | 0.9403 | 0.3319
  next C_e term: 3114.6 | 0.9390 | 0.3308
  quantum phonons: 3081.3 | 0.9386 | 0.3344
  substrate loss: 3153.7 | 0.9417 | 0.3262
  G +30% when hot: 4032.5 | 0.8941 | 0.2619
  gamma +20%: 2585.0 | 0.9315 | 0.4000
pulse length = 50 fs, cooling in that time = 155 K
electron thermalisation, hbar*E_F/(kB*T_0)^2 = 41 fs
thermal conductivity at 300 K (rough) = 240 W/(m K)
heat spreading time through film = 4.6 fs
\end{verbatim}
